**Dirac and Schrödinger 1s levels for two coalesced germanium nuclei**

For one electron and a fixed point charge \(Z=64\), the program compares \(E_S=-Z^2\) with \(E_D=-(2/\alpha^2)(1-\sqrt{1-Z^2\alpha^2})\), in rydberg, where \(\alpha\) is the fine-structure constant and the rest energy is removed. The Dirac level is deeper by 251.6 Ry, or 125.8 hartree. The program asserts that both formulas agree within 0.05 Ry with diagonalization in a Gaussian basis, at \(Z=64\) and \(Z=32\). It also tests the second Dirac s level, the 1s density through the change of energy with charge, and the leading relativistic correction at \(Z=16\). A two-centre Schrödinger calculation is tested against its small- and large-separation limits. The output puts the head-on closest approach at 11.5 pm for a 100 keV germanium beam, where the one-electron level is still far from the united limit. It also sizes electron screening, nuclear size, recoil and the scale of radiative corrections.

## Numerical check

```python
"""Result under test: for one electron and a point charge Z = 64 (two coalesced
Ge nuclei), the Dirac 1s level lies about 126 hartree below the Schrodinger one.
Rydberg units: hbar = 1, m = 1/2, e^2 = 2, c = 2/alpha, V = -2Z/r.
  Schrodinger: E = -Z^2          Dirac: E = -(2/alpha^2)(1 - gamma)
  gamma = sqrt(1 - (Z alpha)^2); rest energy removed; lengths in bohr.
Some of the effects left out of this ideal limit are sized afterwards."""
import numpy as np
from numpy.polynomial import laguerre, legendre
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, gammainc

alpha = const.fine_structure
c = 2 / alpha
ry_ev = const.physical_constants["Rydberg constant times hc in eV"][0]
bohr_pm = const.physical_constants["Bohr radius"][0] * 1e12
u_mev = const.physical_constants["atomic mass constant energy equivalent in MeV"][0]
electron_u = const.physical_constants["electron mass in u"][0]
Z_ge = 32
Z = 2 * Z_ge


def gamma_of(charge):
    return np.sqrt(1 - (charge * alpha) ** 2)


def dirac_formula(charge):
    return -2 * (1 - gamma_of(charge)) / alpha**2


def basis_levels(charge):
    """Lowest s levels from Gaussians r exp(-z r^2): Schrodinger, Dirac."""
    z = charge**2 * 0.003 * 2.3 ** np.arange(29)
    s = z[:, None] + z[None, :]
    zz = 4 * z[:, None] * z[None, :]

    def moment(n):
        return gamma_function((n + 1) / 2) / (2 * s ** ((n + 1) / 2))

    overlap, potential = moment(2), -2 * charge * moment(1)
    small_overlap = zz * moment(4)      # also the kinetic-energy matrix
    small_potential = -2 * charge * zz * moment(3)

    def solve(h, metric):
        d = 1 / np.sqrt(np.diag(metric))
        scale = d[:, None] * d[None, :]
        return eigh(h * scale, metric * scale, eigvals_only=True)

    schrodinger = solve(small_overlap + potential, overlap)
    zero = np.zeros_like(overlap)
    h = np.block([[potential, c * small_overlap],
                  [c * small_overlap, small_potential - c**2 * small_overlap]])
    metric = np.block([[overlap, zero], [zero, small_overlap]])
    dirac = solve(h, metric)
    return schrodinger, dirac[dirac > -c**2 / 2]


# Energy levels against diagonalization
numeric = {}
for charge in (Z_ge, Z):
    schro, dirac = basis_levels(charge)
    numeric[charge] = (schro[0], dirac[0])
    assert abs(schro[0] + charge**2) < 0.05
    assert abs(dirac[0] - dirac_formula(charge)) < 0.05
    ratio = charge * alpha / (1 + gamma_of(charge))
    second = c**2 / 2 * (1 / np.sqrt(1 + ratio**2) - 1)
    assert abs(dirac[1] - second) < 0.05
E_s, E_d = -float(Z**2), dirac_formula(Z)
shift = E_d - E_s
assert abs((numeric[Z][1] - numeric[Z][0]) / 2 + 126) < 0.5


def density(r, charge, g):
    """Radial probability density of 1s; g = 1 is the Schrodinger case."""
    return ((2 * charge) ** (2 * g + 1) / gamma_function(2 * g + 1)
            * r ** (2 * g) * np.exp(-2 * charge * r))


def average(function, charge, g):
    return quad(lambda x: function(x / charge) * density(x / charge, charge, g)
                / charge, 0, 40, epsabs=1e-10, epsrel=1e-9, limit=200)[0]


g = gamma_of(Z)
slope = basis_levels(Z + 0.5)[1][0] - basis_levels(Z - 0.5)[1][0]
assert abs(slope + 2 * average(lambda r: 1 / r, Z, g)) < 0.02
radius_s = average(lambda r: r, Z, 1.0) * bohr_pm
radius_d = average(lambda r: r, Z, g) * bohr_pm


def leading_terms(charge):
    p4 = -alpha**2 / 4 * average(
        lambda r: (-charge**2 + 2 * charge / r) ** 2, charge, 1.0)
    tiny = 1e-7 / charge
    contact = density(tiny, charge, 1.0) / (4 * np.pi * tiny**2)
    return p4, alpha**2 * np.pi * charge * contact


schro16, dirac16 = basis_levels(16)
assert abs(sum(leading_terms(16)) / (dirac16[0] - schro16[0]) - 1) < 0.02
p4_term, darwin_term = leading_terms(Z)
series = [-alpha**2 * Z**4 / 4, -alpha**4 * Z**6 / 8, -5 * alpha**6 * Z**8 / 64]
assert abs(p4_term + darwin_term - series[0]) < 0.01
# The next series term is 7 x^5/256 times 2/alpha^2, with x = (Z alpha)^2.
x = (Z * alpha) ** 2
next_term = -2 / alpha**2 * 7 * x**5 / 256
assert 1.0 < (shift - sum(series)) / next_term < 1.4


def two_centre(D, n_xi=20):
    """Schrodinger ground level for two unit charges D apart, no repulsion."""
    p = 0.5 * D * np.sqrt(min(4.0, 1 + 2 / D))
    q, w = laguerre.laggauss(45)
    xi = 1 + q / (2 * p)
    eye = np.eye(n_xi)
    L = np.array([laguerre.lagval(q, v) for v in eye])
    dL = np.array([laguerre.lagval(q, laguerre.lagder(v)) for v in eye])
    dL = 2 * p * (dL - L / 2)
    eta, v = legendre.leggauss(30)
    unit = np.eye(15)[::2]
    P = np.array([legendre.legval(eta, a) for a in unit])
    dP = np.array([legendre.legval(eta, legendre.legder(a)) for a in unit])
    A0, A1, A2 = [(L * w * xi**k) @ L.T for k in range(3)]
    K_xi = (dL * w * (xi**2 - 1)) @ dL.T
    B0, B2 = (P * v) @ P.T, (P * v * eta**2) @ P.T
    K_eta = (dP * v * (1 - eta**2)) @ dP.T
    h = D / 2 * (np.kron(K_xi, B0) + np.kron(A0, K_eta)) - D**2 * np.kron(A1, B0)
    metric = D**3 / 8 * (np.kron(A2, B0) - np.kron(A0, B2))
    return eigh(h, metric, eigvals_only=True, subset_by_index=[0, 0])[0]


# Small-D rise is 16 D^2/3; remove the next power by extrapolation.
rise_ratio = [(two_centre(D) + 4) / (16 * D**2 / 3) for D in (0.05, 0.1)]
assert abs(2 * rise_ratio[0] - rise_ratio[1] - 1) < 0.03
assert abs(two_centre(12.0) + 1 + 2 / 12) < 1e-3
assert abs(two_centre(0.3, 20) - two_centre(0.3, 16)) < 1e-3


def screening(x):
    """Ziegler-Biersack-Littmark universal screening function."""
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))


assert abs(screening(0.0) - 1) < 1e-3
screen_length = 0.8854 / (2 * Z_ge**0.23)


def repulsion_kev(R):
    return 2 * Z_ge**2 / R * screening(R / screen_length) * ry_ev / 1000


def closest(lab_kev):
    return brentq(lambda R: repulsion_kev(R) - lab_kev / 2, 1e-4, 5.0)


collisions = []
for lab_kev in (100.0, 3000.0):
    R = closest(lab_kev)
    level = Z_ge**2 * two_centre(Z_ge * R)
    collisions.append((lab_kev, R * bohr_pm, level * ry_ev / 1000))
R_equal = brentq(lambda D: Z_ge**2 * (two_centre(D) + 4) + shift,
                 0.05, 2.0) / Z_ge
lab_equal = 2 * repulsion_kev(R_equal)


# Other neglected effects
def pair_repulsion(charge, g_value):
    return 4 * average(lambda r: gammainc(2 * g_value + 1, 2 * charge * r) / r,
                       charge, g_value)


assert abs(pair_repulsion(Z, 1.0) - 1.25 * Z) < 1e-4
pair_s, pair_d = pair_repulsion(Z, 1.0), pair_repulsion(Z, g)


def thomas_fermi_slope():
    """Initial slope of the neutral-atom function, with t = sqrt(x)."""
    def rhs(t, y):
        return [2 * t * y[1], 2 * max(y[0], 0.0) ** 1.5]

    def crosses_zero(t, y):
        return y[0]

    def turns_up(t, y):
        return y[1]

    crosses_zero.terminal = turns_up.terminal = True
    low, high = -2.0, -1.0
    for _ in range(30):
        mid = (low + high) / 2
        run = solve_ivp(rhs, (0, 8), [1.0, mid], rtol=1e-8, atol=1e-10,
                        events=(crosses_zero, turns_up))
        if run.t_events[0].size:
            low = mid
        else:
            high = mid
    return (low + high) / 2


tf_slope = thomas_fermi_slope()
tf_length = 0.5 * (3 * np.pi / 4) ** (2 / 3) * Z ** (-1 / 3)
cloud = -2 * Z * tf_slope / tf_length
mass_number = 74
nuclear_fm = 1.2 * (2 * mass_number) ** (1 / 3)
a = nuclear_fm * 1e-3 / bohr_pm


def size_shift(g_value):
    return quad(lambda t: 2 * Z * (1 / t - (3 - t**2) / 2)
                * density(a * t, Z, g_value), 0, 1, epsabs=1e-12)[0]


assert abs(size_shift(1.0) / (0.8 * Z**4 * a**2) - 1) < 0.03
recoil = Z**2 * electron_u / (2 * mass_number)
radiative = alpha / np.pi * (Z * alpha) ** 4 * 2 / alpha**2
speed = np.sqrt(2 * lab_equal / 1000 / (mass_number * u_mev)) / (Z * alpha)

print(f"Nuclear charge, one Ge / united: {Z_ge} / {Z}")
print(f"Inverse fine-structure constant: {1/alpha:.6f}")
print(f"Z alpha: {Z*alpha:.6f}")
print(f"gamma: {g:.6f}")
print(f"Electron rest energy: {2/alpha**2:.3f} Ry")
print(f"Schrodinger 1s, formula: {E_s:.3f} Ry")
print(f"Schrodinger 1s, diagonalized: {numeric[Z][0]:.3f} Ry")
print(f"Dirac 1s, formula: {E_d:.3f} Ry")
print(f"Dirac 1s, diagonalized: {numeric[Z][1]:.3f} Ry")
print(f"Relativistic shift: {shift:.3f} Ry")
for name, value in (("Schrodinger 1s", E_s), ("Dirac 1s", E_d), ("Shift", shift)):
    print(f"{name}, converted: {value/2:.2f} hartree = {value*ry_ev/1000:.3f} keV")
print(f"Shift relative to Schrodinger depth: {100*shift/E_s:.2f} percent")
for order, value in zip((4, 6, 8), series):
    print(f"Series term in Z^{order}: {value:.3f} Ry")
print(f"Remainder after three series terms: {shift-sum(series):.3f} Ry")
print(f"p^4 term: {p4_term:.3f} Ry")
print(f"Darwin term: {darwin_term:.3f} Ry")
print(f"Mean 1s radius, Schrodinger: {radius_s:.4f} pm")
print(f"Mean 1s radius, Dirac: {radius_d:.4f} pm")
separate_shift = dirac_formula(Z_ge) + Z_ge**2
print(f"Separated Schrodinger 1s: {-Z_ge**2:.3f} Ry")
print(f"Separated Dirac 1s: {dirac_formula(Z_ge):.3f} Ry")
print(f"Separated relativistic shift: {separate_shift:.3f} Ry")
print(f"United minus separated shift: {shift-separate_shift:.3f} Ry")
for lab_kev, distance, level in collisions:
    print(f"Beam {lab_kev:.0f} keV, head-on closest approach: {distance:.3f} pm")
    print(f"  Schrodinger two-centre level there: {level:.3f} keV")
print(f"Separation where Schrodinger rise equals relativistic shift: {R_equal*bohr_pm:.3f} pm")
print(f"Beam energy to reach it head-on: {lab_equal/1000:.2f} MeV")
print(f"Initial nuclear speed / electron speed there: {speed:.4f}")
print(f"Second K electron repulsion, Schrodinger: {pair_s*ry_ev:.1f} eV")
print(f"Second K electron repulsion, Dirac: {pair_d*ry_ev:.1f} eV")
print(f"Their difference: {(pair_d-pair_s)*ry_ev:.1f} eV")
print(f"Thomas-Fermi initial slope: {tf_slope:.5f}")
print(f"Neutral-cloud potential at nucleus, rough: {cloud*ry_ev:.0f} eV")
print(f"Assumed nuclear charge radius, rough: {nuclear_fm:.2f} fm")
print(f"Nuclear-size rise, first order: {size_shift(g)*ry_ev:.2f} eV")
print(f"Nuclear-recoil rise, estimate: {recoil*ry_ev:.3f} eV")
print(f"Radiative-correction scale: {radiative*ry_ev:.1f} eV")
print("checks complete")
```

Output:

```
Nuclear charge, one Ge / united: 32 / 64
Inverse fine-structure constant: 137.035999
Z alpha: 0.467031
gamma: 0.884241
Electron rest energy: 37557.730 Ry
Schrodinger 1s, formula: -4096.000 Ry
Schrodinger 1s, diagonalized: -4095.999 Ry
Dirac 1s, formula: -4347.639 Ry
Dirac 1s, diagonalized: -4347.638 Ry
Relativistic shift: -251.639 Ry
Schrodinger 1s, converted: -2048.00 hartree = -55.729 keV
Dirac 1s, converted: -2173.82 hartree = -59.153 keV
Shift, converted: -125.82 hartree = -3.424 keV
Shift relative to Schrodinger depth: 6.14 percent
Series term in Z^4: -223.352 Ry
Series term in Z^6: -24.359 Ry
Series term in Z^8: -3.321 Ry
Remainder after three series terms: -0.607 Ry
p^4 term: -1116.762 Ry
Darwin term: 893.409 Ry
Mean 1s radius, Schrodinger: 1.2403 pm
Mean 1s radius, Dirac: 1.1445 pm
Separated Schrodinger 1s: -1024.000 Ry
Separated Dirac 1s: -1038.354 Ry
Separated relativistic shift: -14.354 Ry
United minus separated shift: -237.285 Ry
Beam 100 keV, head-on closest approach: 11.526 pm
  Schrodinger two-centre level there: -18.089 keV
Beam 3000 keV, head-on closest approach: 0.893 pm
  Schrodinger two-centre level there: -47.631 keV
Separation where Schrodinger rise equals relativistic shift: 0.469 pm
Beam energy to reach it head-on: 5.97 MeV
Initial nuclear speed / electron speed there: 0.0282
Second K electron repulsion, Schrodinger: 1088.5 eV
Second K electron repulsion, Dirac: 1190.3 eV
Their difference: 101.8 eV
Thomas-Fermi initial slope: -1.58807
Neutral-cloud potential at nucleus, rough: 12495 eV
Assumed nuclear charge radius, rough: 6.35 fm
Nuclear-size rise, first order: 10.81 eV
Nuclear-recoil rise, estimate: 0.207 eV
Radiative-correction scale: 56.5 eV
checks complete
```
